# Orbital gradient and generalized Fock matrix of QED-CASSCF

## Result

A molecule is coupled to one cavity mode and described by a complete-active-space wavefunction in which every electronic function carries its own photon amplitudes. Let $\kappa_{pq}$ be the angle that mixes orbitals $p$ and $q$. At fixed configuration coefficients, and at $\kappa=0$, the energy gradient is

$$\frac{\partial E}{\partial\kappa_{pq}}=2(F_{pq}-F_{qp}),\tag{1}$$

$$F_{pq}=\sum_r\gamma_{pr}\tilde h_{qr}+\sum_{rst}\Gamma_{prst}\,\tilde g_{qrst}-c\sum_r\tau_{pr}\,g_{qr},\qquad c=\sqrt{\hbar\omega/2}.\tag{2}$$

The one- and two-electron density matrices $\gamma$ and $\Gamma$ are photon-diagonal: they are sums over sectors of equal photon number. The matrix $\tau$ is photon-off-diagonal and joins sectors that differ by one photon. The integrals $\tilde h$ and $\tilde g$ contain the dipole self-energy, and $g$ is the electronic dipole integral in units that include the coupling.

## Hamiltonian, state and density matrices

The mode has energy $\hbar\omega$, real polarization $\boldsymbol\varepsilon$ and effective volume $V$. Define the scaled dipole operator

$$\hat D=\frac{\boldsymbol\varepsilon\cdot\hat{\boldsymbol\mu}}{\sqrt{\varepsilon_0V}},$$

whose unit is $\mathrm J^{1/2}$. In the dipole approximation and length gauge, without the zero-point energy,

$$H_0=H_e+\hbar\omega b^\dagger b-c\hat D(b+b^\dagger)+\tfrac12\hat D^2 .$$

Displace the mode by a real number, $b\to b+\alpha$ with $\alpha=z/\sqrt{2\hbar\omega}$. The photon energy gains $\hbar\omega\alpha(b+b^\dagger)+\hbar\omega\alpha^2$, and the coupling gains $-2c\alpha\hat D$. Since $\hbar\omega\alpha=cz$, $\hbar\omega\alpha^2=z^2/2$ and $2c\alpha=z$, the terms combine into

$$H=H_e+\hbar\omega b^\dagger b-c(\hat D-z)X+\tfrac12(\hat D-z)^2,\qquad X=b+b^\dagger.\tag{3}$$

The displacement is unitary, so $z$ has no effect in a complete photon space. In a truncated one it does, and $z$ is part of the definition of the model. It is held fixed until stated otherwise.

Orbitals are real and orthonormal. The spin-summed operators are

$$E_{pq}=\sum_\sigma a^\dagger_{p\sigma}a_{q\sigma},\qquad e_{pqrs}=\sum_{\sigma\sigma'}a^\dagger_{p\sigma}a^\dagger_{r\sigma'}a_{s\sigma'}a_{q\sigma}.$$

Write $\hat D-z=g_0+\sum_{pq}g_{pq}E_{pq}$. Here $g_0$ is the nuclear part minus $z$, and $g_{pq}=\langle p|d|q\rangle$ with $d=-e\,\boldsymbol\varepsilon\cdot\mathbf r/\sqrt{\varepsilon_0V}$. The square of the electronic part separates into equal and unequal electrons:

$$\Big(\sum_i d_i\Big)^2=\sum_i d_i^2+\sum_{i\ne j}d_id_j\;\longrightarrow\;\sum_{pq} q_{pq}E_{pq}+\sum_{pqrs}g_{pq}g_{rs}e_{pqrs},$$

with $q_{pq}=\langle p|d^2|q\rangle$. In a finite basis $q$ generally differs from the matrix square of $g$; the true second moment is used here. Adding the cross term $g_0\sum g_{pq}E_{pq}$ gives

$$\tilde h_{pq}=h_{pq}+g_0g_{pq}+\tfrac12q_{pq},\qquad \tilde g_{pqrs}=(pq|rs)+g_{pq}g_{rs},\tag{4}$$

and the constant $E_0=E_{\rm nuc}+\tfrac12g_0^2$.

The state is $|\Psi\rangle=\sum_{In}C_{In}|I\rangle|n\rangle$, with real normalized $C$. The functions $|I\rangle$ span the complete active space for the chosen electron number and spin. Photon-resolved density matrices are

$$\gamma^{mn}_{pq}=\langle\Psi|E_{pq}\,|m\rangle\langle n|\,|\Psi\rangle=\sum_{IJ}C_{Im}C_{Jn}\langle I|E_{pq}|J\rangle,$$

and $\Gamma^{mn}$ is defined in the same way with $e_{pqrs}$. Operators without photon factors need $m=n$; the field operator $X$ has elements $\sqrt{n+1}$ between neighbouring levels. Hence

$$\gamma=\sum_n\gamma^{nn},\quad\Gamma=\sum_n\Gamma^{nn},\quad \tau_{pq}=\langle E_{pq}X\rangle=\sum_n\sqrt{n+1}\,(\gamma^{n,n+1}+\gamma^{n+1,n})_{pq}.\tag{5}$$

A single $\gamma^{n,n+1}$ need not be symmetric, but $\tau$ is: $E_{pq}$ and $X$ commute and the state is real. With $x=\langle X\rangle$, the energy is

$$E=E_0+\sum_{pq}\gamma_{pq}\tilde h_{pq}+\tfrac12\sum_{pqrs}\Gamma_{pqrs}\tilde g_{pqrs}+\hbar\omega\langle b^\dagger b\rangle-c\Big(g_0x+\sum_{pq}\tau_{pq}g_{pq}\Big).\tag{6}$$

No photon-off-diagonal two-electron density appears, because the term linear in $X$ is a one-electron operator.

## First derivation: vary the integrals

Let $\hat\kappa=\sum_{p>q}\kappa_{pq}(E_{pq}-E_{qp})$. With $\kappa$ extended to an antisymmetric matrix, this equals $\sum_{pq}\kappa_{pq}E_{pq}$. The rotated state is $e^{-\hat\kappa}|\Psi\rangle$. From $[\hat\kappa,a^\dagger_{p\sigma}]=\sum_r\kappa_{rp}a^\dagger_{r\sigma}$ it follows that

$$e^{-\hat\kappa}a^\dagger_{p\sigma}e^{\hat\kappa}=\sum_ra^\dagger_{r\sigma}(e^{-\kappa})_{rp}.$$

The rotated state therefore has the old coefficients in new orbitals. Its density matrices, referred to the new orbitals, are unchanged, and only the integrals in (6) vary. To first order $\delta\phi_p=-\sum_u\kappa_{up}\phi_u$.

For any symmetric one-electron matrix $t$ this gives

$$\delta t_{pq}=-\sum_u(\kappa_{up}t_{uq}+\kappa_{uq}t_{pu}).$$

Contract with a symmetric density $\rho$. Exchanging the names $p$ and $q$ in the second term makes it equal to the first, so

$$\sum_{pq}\rho_{pq}\delta t_{pq}=-2\sum_{up}\kappa_{up}\sum_q\rho_{pq}t_{uq}.$$

This applies to $(\rho,t)=(\gamma,\tilde h)$ and to $(\tau,g)$. The terms $\hbar\omega\langle b^\dagger b\rangle$ and $g_0x$ contain no orbital integral and do not vary.

In the two-electron term each of the four indices varies. The symmetries $\Gamma_{pqrs}=\Gamma_{rspq}=\Gamma_{qpsr}$, together with those of $\tilde g$, make the four contributions equal. The prefactor is $\tfrac12\times4=2$:

$$\tfrac12\sum\Gamma_{pqrs}\,\delta\tilde g_{pqrs}=-2\sum_{up}\kappa_{up}\sum_{qrs}\Gamma_{pqrs}\tilde g_{uqrs}.$$

Adding the parts and comparing with (2),

$$\delta E=-2\sum_{up}\kappa_{up}F_{pu}=2\sum_{pu}\kappa_{pu}F_{pu}=2\sum_{p>q}\kappa_{pq}(F_{pq}-F_{qp}).$$

The second equality uses $\kappa_{up}=-\kappa_{pu}$, and the third collects each pair once. This is (1).

## Second derivation: evaluate a commutator

The same energy can be written $E(\kappa)=\langle\Psi|e^{\hat\kappa}He^{-\hat\kappa}|\Psi\rangle$. Its first-order part is $\langle[\hat\kappa,H]\rangle$, so

$$\frac{\partial E}{\partial\kappa_{pq}}=\langle[E_{pq}-E_{qp},H]\rangle.\tag{7}$$

The elementary relations are $[E_{pq},a^\dagger_{r\sigma}]=\delta_{qr}a^\dagger_{p\sigma}$ and $[E_{pq},a_{s\sigma}]=-\delta_{ps}a_{q\sigma}$. For $T=\sum_{rs}t_{rs}E_{rs}$ they give

$$[E_{pq},T]=\sum_st_{qs}E_{ps}-\sum_rt_{rp}E_{rq}.$$

Let $O$ be $1$ or $X$; both commute with $E_{pq}$. With $\rho_{pq}=\langle E_{pq}O\rangle$ and $f_{pq}=\sum_s\rho_{ps}t_{qs}$,

$$\langle[E_{pq},T]O\rangle=f_{pq}-\sum_r\rho_{qr}t_{pr}=f_{pq}-f_{qp}.$$

Subtracting the result with $p$ and $q$ exchanged gives $2(f_{pq}-f_{qp})$. For $O=1$, $t=\tilde h$ this is the first term of (2). For $O=X$, $t=g$, with the prefactor $-c$ from (3), it is the third.

For the two-electron operator, each creation or annihilation operator is replaced in turn:

$$[E_{pq},e_{rstu}]=\delta_{qr}e_{pstu}-\delta_{ps}e_{rqtu}+\delta_{qt}e_{rspu}-\delta_{pu}e_{rstq}.$$

Multiply by $\tfrac12\tilde g_{rstu}$ and sum. Exchanging the two electrons shows that the first and third terms are equal, as are the second and fourth. The expectation value is

$$\sum_{stu}\Gamma_{pstu}\tilde g_{qstu}-\sum_{rtu}\Gamma_{rqtu}\tilde g_{rptu}.$$

By $\Gamma_{rqtu}=\Gamma_{qrut}$, the second sum is the first with $p$ and $q$ exchanged. Antisymmetrizing again supplies the factor 2 and completes (1).

## What each derivation assumes

Both routes assume real orthonormal orbitals, fixed $C$, fixed $z$ and a photon basis that does not depend on the orbitals. Neither requires optimized $C$ or a complete photon space: $X$ may be the truncated matrix, since all that was used is that it is symmetric and acts on photons alone.

The first route assumes that the energy has been reduced to densities and integrals, as in (6). It shows which quantities move, and further orbital-dependent parameters can be added by the chain rule. The second route does not need (6). Its algebra leads to the same density matrices, but a literal matrix evaluation of (7) needs a space larger than the CAS. For a rotation into a virtual orbital, $E_{pq}|\Psi\rangle$ lies outside the CAS, so (7) cannot be evaluated with the CAS Hamiltonian matrix. In a larger space, the commutator can be evaluated without the density-matrix formula and so provides a test of (2). Evaluated literally in the Fock space of four orbitals, for arbitrary coefficients, it agreed with the density-matrix formula to rounding error.

## Inactive, active and virtual rows

Let $i,j,k$ be doubly occupied inactive orbitals and $v,w,y,u$ active ones. Then $\gamma_{ij}=2\delta_{ij}$, and mixed one-electron blocks vanish. The off-diagonal density also has an inactive block,

$$\tau_{ij}=\langle E_{ij}X\rangle=2\delta_{ij}x,$$

because the inactive shell is the same in every photon sector. The two-electron elements that start with an inactive index are

$$\Gamma_{ijkl}=4\delta_{ij}\delta_{kl}-2\delta_{il}\delta_{jk},\quad\Gamma_{ijvw}=2\delta_{ij}\gamma_{vw},\quad\Gamma_{ivwj}=-\delta_{ij}\gamma_{vw}.$$

Define

$$F^I_{pq}=\tilde h_{pq}+\sum_k(2\tilde g_{pqkk}-\tilde g_{pkkq}),\qquad F^A_{pq}=\sum_{vw}\gamma_{vw}(\tilde g_{pqvw}-\tfrac12\tilde g_{pwvq}).$$

Insertion into (2) gives

$$F_{iq}=2(F^I+F^A)_{qi}-2cx\,g_{qi},$$

$$F_{vq}=\sum_w\gamma_{vw}F^I_{qw}+\sum_{wyu}\Gamma_{vwyu}\tilde g_{qwyu}-c\sum_w\tau_{vw}g_{qw}.$$

In the active row, the elements $\Gamma_{vwii}=2\gamma_{vw}$ and $\Gamma_{viiw}=-\gamma_{vw}$ have turned $\tilde h$ into $F^I$. Virtual rows are zero because $E_{ar}^\dagger=E_{ra}$ annihilates a state with orbital $a$ empty.

Active–active rotations are redundant once the joint electron–photon CI problem is solved. With $K=E_{vw}-E_{wv}$, the vector $K\Psi$ stays in the space where $H\Psi$ projects onto $E\Psi$. Since $K$ is real and antisymmetric,

$$\langle[K,H]\rangle=-2\langle K\Psi|H\Psi\rangle=-2E\langle K\Psi|\Psi\rangle=0.$$

This concerns the complete gradient; its photon-diagonal and off-diagonal parts need not vanish separately.

## A displacement tied to the molecule

Suppose that $z$ follows the mean dipole, $z=\langle\hat D\rangle$, while the orbitals rotate. Differentiating (3) gives $\partial E/\partial z=cx-\langle\hat D-z\rangle$, which equals $cx$ at the tied value. The one-electron result above gives

$$\frac{\partial z}{\partial\kappa_{pq}}=2(f^D_{pq}-f^D_{qp}),\qquad f^D_{pq}=\sum_r\gamma_{pr}g_{qr}.$$

The chain rule thus replaces $\tau$ in (2) by $\tau-x\gamma$. This is a connected density: its inactive block is $2x-2x=0$.

For an eigenstate in a complete photon space the correction vanishes. Then $\langle[b-b^\dagger,H]\rangle=0$, and (3) gives

$$0=\hbar\omega x-2c\langle\hat D-z\rangle,\qquad x=\sqrt{\frac2{\hbar\omega}}\,\langle\hat D-z\rangle.\tag{8}$$

At $z=\langle\hat D\rangle$ this means $x=0$. For a trial vector it matters. In a test with random coefficients, the fixed-$z$ formula gave a slope of $-0.05811$ hartree/rad and the extra term $+0.00049$; their sum, $-0.05762$, matched the numerical derivative.

## Weak coupling and high frequency

Consider exact field-free eigenstates $|k\rangle$, a nondegenerate ground state, gaps $\Delta_k$ and $z=D_{00}$. To leading order in $1/V$, the self-energy contributes $\tfrac12\sum_k|D_{k0}|^2$ over $k\ne0$, and the one-photon states lower the energy:

$$\Delta E=\sum_{k\neq0}|D_{k0}|^2\left[\frac12-\frac{\hbar\omega/2}{\Delta_k+\hbar\omega}\right]=\frac12\sum_{k\neq0}|D_{k0}|^2\frac{\Delta_k}{\Delta_k+\hbar\omega}.\tag{9}$$

In this regime the shift is positive and falls as $\hbar\omega$ grows.

QED-CASSCF treats the two contributions unequally. Through $q$, the self-energy contains dipole transitions to all one-electron states. The one-photon component, however, can contain only CAS functions built from the shared orbitals. At fixed orbitals, the lowering from states outside the CAS is missing. A computed shift therefore depends on the active space even when the photon number is converged.

At high frequency, a small $\tau$ need not mean a small contribution to the gradient. The leading one-photon component is $P(\hat D-z)|\psi_0\rangle/\sqrt{2\hbar\omega}$, where $P$ projects onto the CAS. Thus $\tau$ decreases as $\omega^{-1/2}$, while its prefactor $c$ grows as $\omega^{1/2}$. If $P$ could be replaced by unity, the coupling part of the gradient for a rotation $K$ would tend to

$$-c\langle[K,\hat D]X\rangle\to-\tfrac12\langle[K,\hat D](\hat D-z)+(\hat D-z)[K,\hat D]\rangle,$$

which cancels the gradient of $\tfrac12(\hat D-z)^2$. Unity here means the complete space, including a complete one-electron basis. With a finite active space the cancellation is incomplete. Even full CI in a finite orbital basis leaves the gradient of $\tfrac12\sum_{pq}(q-g^2)_{pq}E_{pq}$, where $g^2$ is the matrix square; for the LiH example below, at 3.0 Å and the field-free state, this part has norm 4.5 mEh/rad against 15.5 mEh/rad for the whole self-energy gradient.

## LiH stretched in the cavity

The example uses the 6-31G basis, two electrons in two active orbitals coupled to a singlet, and an optimized inactive orbital. The polarization lies along the bond, $V=1.0\ \mathrm{nm^3}$, $\hbar\omega=0.1$ hartree (2.72 eV), and five photon levels are kept. At each distance $z$ is the mean $\hat D$ of the field-free CASSCF state. The small basis and active space leave out part of the electron correlation, so the numbers characterize this model. A volume of 1 nm³ has an edge of 10 Å, only twice the longest bond length used, so a single lossless mode with a uniform field is an idealization and does not describe a real cavity of that size. Below, mEh denotes $10^{-3}$ hartree.

The bond breaks within the active space: the weaker natural occupation of the field-free state rises from 0.04 at 1.6 Å to 0.89 at 5.0 Å. The cavity shift is positive throughout. It is 3.21 mEh at 1.6 Å, largest among the computed points at 3.5 Å with 6.72 mEh, and 6.35 mEh at 5.0 Å. The energy rise from 1.6 to 5.0 Å thus increases by $6.35-3.21=3.14$ mEh. These values are not converged. With the same active space, the aug-cc-pVDZ basis gives shifts of 3.25, 6.68, 7.69 and 6.62 mEh at 1.6, 3.0, 3.5 and 5.0 Å. The active space matters more. Full CI in 6-31G, which includes the one-photon lowering from states outside the CAS, gives 2.57, 3.79 and 3.48 mEh at 1.6, 3.0 and 5.0 Å, so the rise grows by only 0.9 mEh (1.2 mEh for frozen-core full CI in aug-cc-pVDZ or cc-pVTZ). Most of the 3.14 mEh is therefore an effect of the small active space.

At 3.0 Å the shift is 5.96 mEh (162 meV). Its parts follow from the derivative with respect to photon energy. At a stationary point and fixed $z$, differentiating (3) gives

$$\frac{dE}{d(\hbar\omega)}=\langle b^\dagger b\rangle+\frac{E_{\rm c}}{2\hbar\omega},\qquad E_{\rm c}=-c\langle(\hat D-z)X\rangle.$$

The derivative is $-0.00697$ and $\langle b^\dagger b\rangle=0.00313$, so

$$E_{\rm c}=2(0.1)(-0.00697-0.00313)=-0.00202\ \text{hartree}.$$

The coupling contributes $-2.02$ mEh and the photon energy $0.1\times0.00313$ hartree, or $0.31$ mEh. The remaining $5.96+2.02-0.31=7.67$ mEh is the self-energy plus the change in $\langle H_e\rangle$. The derivative was confirmed by reoptimizing the state at two neighbouring photon energies, which tests orbital and CI stationarity together.

The dipole changes from $-1.931$ to $-2.077\ e\,a_0$, where $a_0$ is the bohr radius. With $1/\sqrt{\varepsilon_0V}=0.04315\ \mathrm{hartree}^{1/2}/(e\,a_0)$,

$$\langle\hat D-z\rangle=(-2.077+1.931)(0.04315)=-0.0063\ \mathrm{hartree}^{1/2}.$$

Equation (8) then gives $x\approx\sqrt{20}\,(-0.0063)=-0.028$. The inactive block of $\tau$ is therefore nonzero here. Since $\langle b\rangle=x/2$ for a real state, the mean field accounts for $|\langle b\rangle|^2\approx0.0002$ of the photon number 0.0031. Most of that number reflects correlation between dipole fluctuations and the mode. It refers to the displaced mode in the length gauge, so it is not a count of detectable photons.

At the field-free orbitals, with the cavity CI problem solved, the steepest orbital slope at 3.0 Å is

$$16.146-0.249=15.897\ \text{mEh/rad},$$

where the terms are the photon-diagonal and off-diagonal parts along that direction. Full relaxation lowers the energy by 0.233 mEh, about 4% of the shift. At the relaxed orbitals the off-diagonal part of the gradient has norm 1.68 mEh/rad, and the diagonal part balances it. The slope along a single direction gives only one component of the off-diagonal gradient, not its full size.

Along the curve, (1) was also tested against finite differences for every orbital pair, at orbitals rotated away from stationarity. The largest discrepancy was $3.5\times10^{-9}$ hartree/rad. Without $\tau$, the largest error at each distance ranged from 0.58 to 8.3 mEh/rad.

In the solutions found here, the cavity does not change the dipole in one direction. Compared with the field-free state at the same distance, its magnitude is larger at the computed points up to 3.5 Å and smaller at 4.0 and 5.0 Å. The crossover and the size of the change belong to this model. With aug-cc-pVDZ and the same active space the magnitude already falls at 3.5 Å, and frozen-core full CI in 6-31G changes the dipole at 3.0 Å from $-1.96$ to $-1.92\ e\,a_0$, opposite in direction to the CAS result.

The gradient describes a smooth local problem. If two CI roots become degenerate, the lowest energy can have a kink and a single-state gradient no longer suffices. If several orbital solutions exist, a vanishing gradient does not show which is lowest. The complete numerical output follows.

## Values computed for the example and the checks

```
mode volume = 1.0 nm^3
photon energy = 0.100 hartree (= 2.7211 eV)
coupling e/sqrt(eps0 V) = 0.043153 hartree^0.5/bohr
basis functions = 11, photon levels = 5, singlet CI functions = 3
R/angstrom  E_free/hartree  E_cavity/hartree  shift/mEh  relax/mEh
  1.6      -7.9959167      -7.9927057     3.2110    0.04047
  2.0      -7.9892729      -7.9854813     3.7916    0.08112
  2.5      -7.9677440      -7.9629915     4.7525    0.16179
  3.0      -7.9488017      -7.9428380     5.9638    0.23282
  3.5      -7.9375296      -7.9308101     6.7195    0.17643
  4.0      -7.9325333      -7.9258648     6.6685    0.13275
  5.0      -7.9299229      -7.9235725     6.3504    0.09517
R/angstrom  dipole free, cavity/(e bohr)  weak occupation free, cavity  <b+b>  off-diag gradient norm/mEh
  1.6   -2.1847   -2.2042   0.04060   0.04005   0.000186    0.4148
  2.0   -2.3616   -2.3984   0.06777   0.06751   0.000602    0.7093
  2.5   -2.3810   -2.4685   0.13910   0.13822   0.001625    1.0878
  3.0   -1.9307   -2.0765   0.28144   0.28228   0.003129    1.6843
  3.5   -1.1149   -1.1754   0.49243   0.51451   0.002949    2.2680
  4.0   -0.4890   -0.4613   0.68634   0.72345   0.001404    1.9265
  5.0   -0.0658   -0.0494   0.89417   0.91665   0.000171    0.6767
cavity shift at 3.0 angstrom = 5.9638 mEh (= 162.283 meV)
photon-level weights at 3.0 angstrom = 9.970e-01 2.971e-03 7.723e-05 1.091e-06 1.744e-08
steepest slope at field-free orbitals, 3.0 angstrom (mEh/rad):
  photon-diagonal part = 16.14552
  photon-off-diagonal part = -0.24859
  sum = 15.89693, finite difference = 15.89700
tied displacement: numerical slope = -0.0576225 hartree/rad
  fixed-z formula = -0.0581106, extra term = 0.0004882
dE/d(photon energy): formula = -0.0069712, numerical = -0.0069713
largest commutator mismatch = 1.6e-15 hartree
largest finite-difference mismatch on curve = 3.5e-09 hartree
mismatch without tau, smallest and largest on curve = 5.77e-04, 8.31e-03 hartree
active-active gradient after CI = 2.7e-15 hartree
field-free CASSCF mismatch = 8.9e-16 hartree
origin-shift change = 1.8e-15 hartree
change from z to 0 with 14 levels = 1.8e-15 hartree
photon truncation error = 1.7e-10 hartree
```
